# Wannier centres from the periodic Wilson loop in one dimension, part 2

An electron moves in a one-dimensional potential of period $a$, with $G=2\pi/a$. We seek the centres of the localized states of $J$ neighbouring bands, separated from all others by a gap at every $k$.

The group has a smooth orthonormal frame of cell-periodic functions $u_{nk}$, with $u_{n,k+G}=e^{-iGx}u_{nk}$; its members need not be energy eigenfunctions. Inner products of these functions are integrals over one cell, and $P_k$ projects on their span. A prime means $\partial_k$, and an overbar an average over the zone.

The connection is $A_{mn}=i\langle u_{mk}|\partial_ku_{nk}\rangle$, a Hermitian matrix with the dimension of length. A change of frame $u\to uS$ gives $\tilde A=S^\dagger AS+iS^\dagger S'$. Transport obeys $\partial_kU=iAU$, $U(k_0,k_0)=1$, and the Wilson loop is $W=U(k_0+G,k_0)$, with eigenvalues $e^{2\pi iX_n/a}$.

With $P$ the projector on the group's Bloch states, the eigenfunctions of $PxP$ are the maximally localized Wannier functions, with centres $X_n+la$, $l$ an integer. Their coefficients in the frame are

$$f(k)=e^{-iX(k-k_0)}U(k,k_0)f(k_0),\tag{9}$$

where $Wf(k_0)=e^{iGX}f(k_0)$. The centres satisfy

$$\sum_nX_n=\frac1G\int_{k_0}^{k_0+G}\mathrm{tr}A\,dk\quad\text{modulo }a.\tag{13}$$

The total spread $\Omega$ of the $J$ functions in the home cell has the frame-independent part

$$\Omega_I=\overline{\sum_n\|(1-P_k)\partial_ku_{nk}\|^2},\tag{15}$$

and $\Omega=\Omega_I$ for the eigenfunctions of $PxP$. In the frame they define, $A=\mathcal X=\mathrm{diag}(X_n)$.

For $J=2$, let $D=X_2-X_1$. Rotating that frame by a real angle $\varphi(k)$, with $s=\overline{\sin^2\varphi}$, gives the new centres and spread

$$\tilde X_1=X_1+sD,\qquad \tilde X_2=X_2-sD,\tag{17}$$

$$\Omega-\Omega_I=2\,\overline{\varphi'^2}+2D^2s(1-s).\tag{18}$$

### (f) One loop for two bands, or one loop for each

**Question.** Let $J=2$, and let the two bands also be separated from each other by a gap at every $k$. Compare the centres of their two single-band loops with $X_1$ and $X_2$.

**Solution.** Work in the frame where $A=\mathcal X$, and assume that the first component of the lower band vanishes at no $k$. The band can then be written as the smooth periodic column $g=(\cos\eta,\ \sin\eta\,e^{i\chi})^T$ with $\cos\eta>0$. Its connection is $g^\dagger\mathcal Xg+ig^\dagger g'$. The derivatives of $\eta$ cancel in $g^\dagger g'$, leaving $g^\dagger g'=i\chi'\sin^2\eta$. The lower-band centre is

$$X^{(1)}=X_1+D\,\overline{\sin^2\eta}-\overline{\chi'\sin^2\eta}.\tag{19}$$

The upper band is $(-\sin\eta\,e^{-i\chi},\ \cos\eta)^T$, and the same steps give

$$X^{(2)}=X_2-D\,\overline{\sin^2\eta}+\overline{\chi'\sin^2\eta}.$$

The sums agree, as (13) requires modulo $a$, but the individual centres in general do not. A band that shares its weight between two sites can have a centre between them, where the electron need not be likely to be found. The two-band loop allows the bands to mix and gives $X_1$ and $X_2$.

### (g) The loop on a finite mesh

**Question.** Let $k_j=k_0+j\delta$ with $\delta=G/N$. Construct $W$ from overlaps of neighbouring periodic functions, and find the order of the error.

**Solution.** Define

$$(M_j)_{mn}=\langle u_{m,k_{j+1}}|u_{n,k_j}\rangle$$

and expand both functions about the midpoint of the link. From the definition of $A$, $\langle u|u'\rangle=-iA$ and $\langle u'|u\rangle=iA$, so the first-order term is $\tfrac{\delta}{2}(iA+iA)=i\delta A$. The second-order term is

$$\frac{\delta^2}{8}\big(\langle u''|u\rangle+\langle u|u''\rangle\big)-\frac{\delta^2}{4}\langle u'|u'\rangle=-\frac{\delta^2}{2}C,\qquad C_{mn}=\langle u_m'|u_n'\rangle,$$

because two derivatives of $\langle u_m|u_n\rangle=\delta_{mn}$ give $\langle u''|u\rangle+\langle u|u''\rangle=-2C$. Thus

$$M=1+i\delta A-\tfrac12\delta^2C+O(\delta^3),\qquad M^\dagger M=1-\delta^2(C-A^2)+O(\delta^3).$$

The overlap is not unitary, since part of $u'$ lies outside the group. Its unitary polar factor is

$$L=M(M^\dagger M)^{-1/2}=1+i\delta A-\tfrac12\delta^2A^2+O(\delta^3).\tag{20}$$

The true transport across the link agrees with this to second order when $A$ is taken at the midpoint. Indeed, integrating $\partial_kU=iAU$ twice gives $i\int A\,dk=i\delta A+O(\delta^3)$ and an ordered double integral $-\tfrac12\delta^2A^2+O(\delta^3)$. Each link has an error $O(\delta^3)$. All factors are unitary, so the $N$ errors add to at most $O(N\delta^3)=O(N^{-2})$. The eigenvalues of a unitary matrix move by no more than the norm of such an error. Hence

$$W\approx L_{N-1}\cdots L_1L_0,\qquad X_n\ \text{has an error}\ O(N^{-2}).\tag{21}$$

The last link must end on $e^{-iGx}u_{k_0}$. With $u=\sum_pc_pe^{iGpx}$, this replaces $c_p$ by $c_{p+1}$.

No smooth frame is needed in the computation. Arbitrary unitary matrices $S_j$ at the mesh points change $L_j$ into $S_{j+1}^\dagger L_jS_j$, and in the product all but $S_0$ cancel. The same overlaps give the invariant spread. Since $C-A^2=\langle u'|(1-P_k)|u'\rangle$, equation (15) becomes

$$\Omega_I\approx\frac{1}{N\delta^2}\sum_j\Big(J-\sum_{mn}|(M_j)_{mn}|^2\Big).\tag{22}$$

### (h) A superlattice with two unequal wells

**Question.** A superlattice has a period of 15 nm. Well A extends from 2 to 7 nm and well B from 9 to 13 nm. The barriers are 0.25 eV high, and the mass is 0.067 electron masses throughout. Find the centres for the lowest two minibands, examine the results of (e) to (g), and judge how far they apply to a real structure.

**Solution.** Energies are measured from the well bottom. The minibands extend from 69.4 to 77.4 meV, from 109.0 to 127.3 meV, and from 258.0 to 317.3 meV. The gap above the group is 130.7 meV, and the gap inside it is 31.6 meV. Both the two-band loop and the single-band loops are therefore defined.

With 100 mesh points the two eigenvalues are $-0.2808+0.9598i$ and $-0.1139-0.9935i$. The first lies in the second quadrant and the second in the third. Their phases divided by $2\pi$ are 0.2953 and 0.7318, so

$$X_1=0.2953\times15\ \mathrm{nm}=4.43\ \mathrm{nm},\qquad X_2=0.7318\times15\ \mathrm{nm}=10.98\ \mathrm{nm}.$$

The wells have their midpoints at 4.5 and 11.0 nm, so each function is centred close to the midpoint of one well.

A second calculation avoids Bloch states. Take nine periods between hard walls, on a grid of 0.05 nm. Their 18 lowest states correspond to the lowest two minibands, although the walls push two of them slightly above the miniband edges. Diagonalizing $x$ among these states gives 4.4296 and 10.9776 nm in the middle cell, the same as the loop to all printed digits. Wannier functions built from (9) on 80 mesh points and integrated in real space also give these centres. Their largest off-diagonal element of $x$, within the cell and to the next cell, is $5\times10^{-6}$ nm.

The mesh error follows (21). The first centre is 4.429372, 4.429551 and 4.429596 nm for 16, 32 and 64 points. An error $c/N^2$ makes the ratio of successive changes $(1-\tfrac14)/(\tfrac14-\tfrac1{16})=4$. The computed ratios are 3.988 and 3.989 for the two centres.

The single-band loops give 5.99 and 9.42 nm. Their sum is 15.41 nm, equal to that of the two-band centres, although each lies about 1.56 nm from the corresponding $X_n$. The lower value is inside well A but well away from its midpoint. With $X_2=10.98$ nm, the function across the thin barrier, (19) applies with $\cos\eta>0.8$ throughout the zone. The term with $D$ is then $+1.74$ nm and the term with $\chi'$ is $-0.19$ nm, so the sharing of weight gives most of the displacement. This split depends on the ladder member chosen. Taking $X_2-a$ instead moves $a\,\overline{\sin^2\eta}$ from one term to the other, giving $-2.25$ and $+3.81$ nm, with the same sum.

The rms widths of the two localized functions are 1.833 and 1.877 nm. The total spread is 6.884 nm², against 6.883 nm² from (22). Now rotate the functions by $\varphi=b\sin ka$ with $b=0.5$. Expanding the cosine and averaging powers of the sine gives

$$\overline{\cos(2b\sin ka)}=\sum_{q=0}^{\infty}\frac{(-1)^qb^{2q}}{(q!)^2}
=1-\frac14+\frac1{64}-\frac1{2304}+\cdots=0.7652,$$

so $s=(1-0.7652)/2=0.1174$. With $D=6.548$ nm, $sD=0.769$ nm, and (17) predicts centres at 5.198 and 10.209 nm. Integration of the rotated functions gives 5.198 and 10.209 nm. For the spread, $\varphi'=ba\cos ka$ gives $2\overline{\varphi'^2}=a^2b^2=56.25$ nm². The other term of (18) is $2\times6.548^2\times0.1174\times0.8826=8.89$ nm². The predicted total is $6.88+56.25+8.89=72.02$ nm², and the integrated value is 72.020 nm². Most of the increase comes from the variation of the mixing with $k$.

The centres enter an effective Hamiltonian directly. A field $F$ along $+x$ gives an electron of charge $-e$ the energy $eFx$, whose projection on the group is diagonal with elements $eF(X_n+la)$. At 1 kV/cm, $eF=0.1$ meV/nm, and the two functions of one cell are shifted relative to each other by $0.1\times6.548=0.65$ meV. This holds while coupling to other minibands is weak.

The parameters are round values in the rough regime of GaAs wells with AlGaAs barriers containing about 30% aluminium. The following changes were made one at a time, with the other parameters held fixed.

- A barrier mass of 0.09 moves the centres by about 0.01 and 0.02 nm.
- A mass raised by the factor $1+\alpha E$, with $\alpha=0.6$ eV$^{-1}$ and the mean energy $E=96$ meV, applied to wells and barriers alike, moves them by 0.008 and $-0.005$ nm. Measuring $E$ from the local band edge lowers the barrier mass instead and gives about 0.005 and $-0.017$ nm.
- Widening well B by 0.28 nm, about one monolayer, at its right edge and at fixed period moves them by 0.022 and 0.150 nm. Of the second shift, 0.14 nm is the move of the well's own midpoint.
- A field of 1 kV/cm, applied to the finite chain, moves them by $-0.004$ and $-0.005$ nm.

Among these changes the layer width matters most, so a centre in a grown structure should not be quoted more finely than about 0.1 nm. Some cascade lasers work at fields of tens of kV/cm, far above the value used here. If the response stays linear, 10 kV/cm would move the centres by about 0.05 nm. Tunnelling to the third miniband can be estimated with the Landau–Zener formula, taking nearly free electrons at wave number $G$. The probability per crossing is $\exp[-\pi\Delta^2/(4\hbar v eF)]$, with gap $\Delta$ and $\hbar v=\hbar^2G/m$. The exponent is about 280 at 1 kV/cm and ten times smaller at 10 kV/cm. At 50 kV/cm it is only about 6, and the energy drop per period, 75 meV, is more than half the upper gap, so the group is much less well isolated there. These are rough values, because the gap is not small compared with the free kinetic energy at $G$. Doping would add a space-charge potential, which is absent here and was not sized.

Temperature calls for a distinction. The centres describe the subspace of the two minibands, whether or not it is occupied. At 300 K the thermal energy is 25.9 meV, and the Boltzmann factor across the upper gap is 0.006, so few carriers would leave the group, provided they are non-degenerate and in equilibrium with the lattice. The inner gap of 31.6 meV is comparable with the thermal energy. Both minibands then hold carriers. The single-band centre of the lower miniband weights all $k$ equally, so it describes that band when it is completely filled. It does not in general give the mean position of carriers that fill the band only in part or also occupy the upper one.

The full set of values is in the numerical output below.

## Table of computed values

```
period: 15.0 nm
well A from, to: 2.0, 7.0 nm
well B from, to: 9.0, 13.0 nm
barrier height: 0.25 eV
effective mass: 0.067 electron masses
miniband 1 bottom, top: 69.39, 77.39 meV
miniband 2 bottom, top: 109.01, 127.28 meV
miniband 3 bottom, top: 258.01, 317.31 meV
gap between minibands 1 and 2: 31.62 meV
gap between minibands 2 and 3: 130.73 meV
k points in main Wilson loop: 100
Wilson eigenvalue 1: -0.28084 +0.95975 i
Wilson eigenvalue 2: -0.11385 -0.99350 i
Wilson phases / 2 pi (centres / period): 0.29531, 0.73184
centres from two-band Wilson loop: 4.4296, 10.9776 nm
centres from projected x, finite chain: 4.4296, 10.9776 nm
centres from Wannier-function quadrature: 4.4296, 10.9776 nm
largest off-diagonal x element, home and next cell: 0.000005 nm
single-band loop centres, bands 1 and 2: 5.9876, 9.4196 nm
band 1 centre from finite chain: 5.9878 nm
sum of two-band centres: 15.4072 nm
sum of single-band centres: 15.4073 nm
centres with 16 k points: 4.429372, 10.977967 nm
centres with 32 k points: 4.429551, 10.977702 nm
centres with 64 k points: 4.429596, 10.977636 nm
ratio of successive changes on doubling N: 3.988, 3.989
rms widths of Wannier functions: 1.833, 1.877 nm
total spread, quadrature: 6.884 nm^2
gauge-invariant spread, overlaps: 6.883 nm^2
rotation amplitude: 0.50 rad
centres after k-dependent rotation: 5.1984, 10.2089 nm
predicted centres after rotation: 5.1983, 10.2089 nm
total spread after rotation: 72.020 nm^2
barrier mass used for test: 0.090 electron masses
centre shifts, heavier barrier mass: 0.0092, 0.0184 nm
nonparabolicity parameter: 0.60 1/eV
mean energy of the two minibands: 95.67 meV
centre shifts, nonparabolic mass: 0.0078, -0.0048 nm
added width of well B: 0.28 nm
centre shifts, wider well B: 0.0221, 0.1496 nm
applied field: 1.0 kV/cm
centre shifts, applied field: -0.0042, -0.0047 nm
Zener exponent, minibands 2 to 3 (rough): 281.7
temperature: 300 K
thermal energy: 25.85 meV
Boltzmann factor across gap 2-3: 0.00637
```
